# Capture divide in a one-dimensional gap with unequal attachment lengths: verification in Python

```python
"""
Result under test: adatoms land uniformly on a gap 0 < x < L, diffuse, and
attach at the edges with n(0) = a n'(0) and n(L) = -b n'(L). The net current
vanishes at the capture divide
    x_d = L (L + 2 b) / (2 (L + a + b)),
and the left edge captures the fraction x_d / L of all deposited atoms.
Symbols: n adatom density, a and b attachment lengths (nm), L gap width (nm),
D diffusion constant, F deposition rate, s spacing of atomic rows,
q slowing factor of the last hop over an edge.
The continuum solver uses D = F = 1, so densities are in nm^2 (times F/D)
and capture rates are in nm (times F).
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded


def divide(L, a, b):
    return L * (L + 2 * b) / (2 * (L + a + b))


def finite_volume(L, a, b, source, n_left=0.0, n_right=0.0):
    """Steady diffusion from cell balances; returns density, edge captures."""
    m = len(source)
    h = L / m
    g_left, g_right = 1 / (a + h / 2), 1 / (b + h / 2)
    bands = np.zeros((3, m))
    bands[0, 1:] = -1 / h
    bands[2, :-1] = -1 / h
    bands[1] = 2 / h
    bands[1, 0] = 1 / h + g_left
    bands[1, -1] = 1 / h + g_right
    rhs = np.array(source, dtype=float) * h
    rhs[0] += g_left * n_left
    rhs[-1] += g_right * n_right
    n = solve_banded((1, 1), bands, rhs)
    return n, g_left * (n[0] - n_left), g_right * (n[-1] - n_right)


def hopping_matrix(sites, q_left, q_right):
    """Loss matrix of a chain with unit hop rate and slowed exits."""
    W = 2 * np.eye(sites) - np.eye(sites, k=1) - np.eye(sites, k=-1)
    W[0, 0] = 1 + q_left
    W[-1, -1] = 1 + q_right
    return W


def left_share_2d(rows, q_edge):
    """Share captured at left on a triangular lattice, periodic along edge."""
    cols = len(q_edge)
    W = np.zeros((rows * cols, rows * cols))
    exit_left = np.zeros(rows * cols)
    for i in range(rows):
        for j in range(cols):
            here = i * cols + j
            for di, dj in ((0, 1), (0, -1), (1, 0), (1, -1), (-1, 0), (-1, 1)):
                if i + di < 0:
                    W[here, here] += 1
                    exit_left[here] += 1
                elif i + di >= rows:
                    W[here, here] += q_edge[j]
                else:
                    there = (i + di) * cols + (j + dj) % cols
                    W[here, here] += 1
                    W[here, there] -= 1
    return np.linalg.solve(W, exit_left).mean()


# ---- continuum tests on gaps with very different edges
cells = 1000
worst_divide = 0.0
for L, a, b in ((20, 5, 15), (15, 0, 38), (10, 3, 3), (8, 40, 0.5),
                (10, 1e6, 1), (12, 0, 0), (10, 2000, 6000)):
    h = L / cells
    n, left, right = finite_volume(L, a, b, np.ones(cells))
    xd = divide(L, a, b)
    centres = (np.arange(cells) + 0.5) * h
    worst_divide = max(worst_divide, abs(left - xd) / L)
    assert abs(left - xd) < 1e-5 * L
    assert abs(right - (L - xd)) < 1e-5 * L
    assert abs(centres[np.argmax(n)] - xd) < 1.01 * h
    peak = xd**2 / 2 + a * xd
    assert abs(n.max() - peak) < 1e-5 * (peak + L**2)
    # deposit only on the left of the divide, count arrivals at the right
    covered = np.clip((xd - np.arange(cells) * h) / h, 0, 1)
    crossing = (xd**2 / 2 + a * xd) / (L + a + b)
    to_right = finite_volume(L, a, b, covered)[2]
    to_left = finite_volume(L, a, b, 1 - covered)[1]
    assert abs(to_right - crossing) < 1e-5 * L
    assert abs(to_left - crossing) < 1e-5 * L
    # unequal equilibrium densities at the two edges
    shifted = finite_volume(L, a, b, np.ones(cells), 2.0, 5.0)[1]
    assert abs(shifted - xd - 3.0 / (L + a + b)) < 1e-5 * L

# both lengths large at fixed ratio: the ratio alone sets the divide
large_limit = finite_volume(10, 2e4, 6e4, np.ones(cells))[1]
assert abs(large_limit - 10 * 6 / 8) < 1e-3

# ---- hopping tests: attachment lengths derived from exit rates
for sites, q_left, q_right in ((59, 1.0, 0.01), (30, 0.2, 0.05), (7, 0.5, 1)):
    L = sites + 1.0
    a, b = 1 / q_left - 1, 1 / q_right - 1
    source_left = np.zeros(sites)
    source_left[0] = q_left
    chance = np.linalg.solve(hopping_matrix(sites, q_left, q_right),
                             source_left)
    x = np.arange(1, sites + 1)
    assert np.allclose(chance, (L + b - x) / (L + a + b), atol=1e-10)
    assert abs(chance.mean() - divide(L, a, b) / L) < 1e-10

# ---- round-number gap
L0, a0, b0 = 20.0, 5.0, 15.0
print("ROUND-NUMBER GAP")
print(f"L, a, b = {L0:.0f}, {a0:.0f}, {b0:.0f} nm")
print(f"divide from formula = {divide(L0, a0, b0):.4f} nm")
num0 = finite_volume(L0, a0, b0, np.ones(cells))[1]
print(f"divide from diffusion solver = {num0:.4f} nm")
print(f"even-chance point = {(L0 + b0 - a0) / 2:.2f} nm")
print(f"worst solver deviation, all gaps = {worst_divide:.1e} of L")

# ---- terrace in the regime of vicinal Ag(111); rough typical inputs
kB = constants.k / constants.e          # eV/K
T = 300.0                               # K
s = 0.25                                # nm, row spacing
rows = 59
L = (rows + 1) * s                      # nm
E_hop, E_step = 0.10, 0.13              # eV
E_des, E_adatom = 2.2, 0.65             # eV
attempt = 1e12                          # 1/s, row-to-row hop prefactor
flux = 0.01                             # monolayers per second
sigma = 3.0                             # capture number of one adatom


def edge_length(barrier, temperature):
    return s * (np.exp(barrier / (kB * temperature)) - 1)


a, b = 0.0, edge_length(E_step, T)
q = np.exp(-E_step / (kB * T))
hop = attempt * np.exp(-E_hop / (kB * T))
D = s**2 * hop
xd = divide(L, a, b)
n, left, right = finite_volume(L, a, b, np.ones(cells))
n_fine, left_fine, _ = finite_volume(L, a, b, np.ones(2 * cells))
assert abs(left - xd) < 1e-5 * L
crossing = (xd**2 / 2 + a * xd) / (L + a + b)
print("TERRACE, REGIME OF VICINAL Ag(111)")
print(f"T = {T:.0f} K, L = {L:.1f} nm, row spacing = {s:.2f} nm")
print(f"hop barrier = {E_hop:.2f} eV, extra step barrier = {E_step:.2f} eV")
print(f"hop prefactor = {attempt:.0e} 1/s, flux = {flux:.2f} ML/s")
print(f"slowing factor q = {q:.5f}")
print(f"a = {a:.1f} nm, b = {b:.2f} nm")
print(f"D = {D:.3e} nm^2/s")
print(f"divide from formula = {xd:.3f} nm")
print(f"divide from diffusion solver = {left:.3f} nm")
print(f"solver shift on halving the mesh = {abs(left_fine - left):.1e} nm")
print(f"captured left = {100 * xd / L:.1f} %")
print(f"captured right = {100 * (1 - xd / L):.1f} %")
print(f"width of right zone = {L - xd:.3f} nm")
print(f"exchange across divide, each way = {crossing:.3f} nm")
print(f"even-chance point = {(L + b - a) / 2:.2f} nm")
print(f"chance of left capture from x = L: {b / (L + a + b):.3f}")
print(f"peak adatom coverage = {flux * n.max() / D:.2e} ML")

print("OTHER TEMPERATURES AND BARRIERS")
for temperature in (250.0, 400.0):
    bt = edge_length(E_step, temperature)
    print(f"{temperature:.0f} K: b = {bt:.2f} nm, "
          f"divide = {divide(L, a, bt):.2f} nm")
for barrier in (0.10, 0.16):
    be = edge_length(barrier, T)
    print(f"{barrier:.2f} eV: b = {be:.2f} nm, "
          f"divide = {divide(L, a, be):.2f} nm")

# ---- size of neglected effects
site_area = s * 2 * s / np.sqrt(3)      # nm^2
coverage = flux * n / D
nuclei = (sigma * D * np.mean(coverage**2) / site_area**2) * L**2 / flux
peclet = flux * L * L / D
residence = n.mean() / D
desorbed = attempt * np.exp(-E_des / (kB * T)) * residence
slowest = np.linalg.eigvalsh(hopping_matrix(rows, 1.0, q))[0]
relaxation = 1 / (hop * slowest)
theta_eq = np.exp(-E_adatom / (kB * T))
density_shift = D * theta_eq / (flux * (L + a + b))
assert nuclei < 0.1 and peclet < 1e-3 and desorbed < 1e-3
assert relaxation * flux < 1e-3 and density_shift < 0.1 * L

# one barrier-free site in every period of the descending edge
period = 20
closed = np.full(period, q)
opened = closed.copy()
opened[0] = 1.0
x_closed = L * left_share_2d(rows, closed)
x_open = L * left_share_2d(rows, opened)
b_mixed = s * (1 / opened.mean() - 1)
x_mixed = divide(L, a, b_mixed)
assert abs(x_closed - xd) < 1e-8
assert x_mixed < x_open < x_closed

print("NEGLECTED EFFECTS")
print(f"capture number used = {sigma:.0f}")
print(f"nuclei per L x L patch per monolayer = {nuclei:.1e}")
print(f"step speed x L / D = {peclet:.1e}")
print(f"mean adatom lifetime = {residence:.2e} s")
print(f"desorption energy = {E_des:.1f} eV, lost share = {desorbed:.1e}")
print(f"relaxation time = {relaxation:.2e} s")
print(f"time per monolayer = {1 / flux:.0f} s")
print(f"adatom formation energy = {E_adatom:.2f} eV")
print(f"equilibrium coverage = {theta_eq:.1e} ML")
print(f"divide shift if only one edge has it = {density_shift:.3f} nm")
print(f"open edge sites: 1 in {period}")
print(f"2D lattice, no open sites: divide = {x_closed:.3f} nm")
print(f"2D lattice, with open sites: divide = {x_open:.3f} nm")
print(f"well-mixed edge estimate: b = {b_mixed:.2f} nm, "
      f"divide = {x_mixed:.3f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
ROUND-NUMBER GAP
L, a, b = 20, 5, 15 nm
divide from formula = 12.5000 nm
divide from diffusion solver = 12.5000 nm
even-chance point = 15.00 nm
worst solver deviation, all gaps = 3.0e-11 of L
TERRACE, REGIME OF VICINAL Ag(111)
T = 300 K, L = 15.0 nm, row spacing = 0.25 nm
hop barrier = 0.10 eV, extra step barrier = 0.13 eV
hop prefactor = 1e+12 1/s, flux = 0.01 ML/s
slowing factor q = 0.00655
a = 0.0 nm, b = 37.93 nm
D = 1.306e+09 nm^2/s
divide from formula = 12.875 nm
divide from diffusion solver = 12.875 nm
solver shift on halving the mesh = 1.3e-11 nm
captured left = 85.8 %
captured right = 14.2 %
width of right zone = 2.125 nm
exchange across divide, each way = 1.566 nm
even-chance point = 26.47 nm
chance of left capture from x = L: 0.717
peak adatom coverage = 6.35e-10 ML
OTHER TEMPERATURES AND BARRIERS
250 K: b = 104.13 nm, divide = 14.06 nm
400 K: b = 10.61 nm, divide = 10.61 nm
0.10 eV: b = 11.71 nm, divide = 10.79 nm
0.16 eV: b = 121.60 nm, divide = 14.18 nm
NEGLECTED EFFECTS
capture number used = 3
nuclei per L x L patch per monolayer = 4.1e-03
step speed x L / D = 1.7e-09
mean adatom lifetime = 4.52e-08 s
desorption energy = 2.2 eV, lost share = 5.0e-33
relaxation time = 5.31e-08 s
time per monolayer = 100 s
adatom formation energy = 0.65 eV
equilibrium coverage = 1.2e-11 ML
divide shift if only one edge has it = 0.030 nm
open edge sites: 1 in 20
2D lattice, no open sites: divide = 12.875 nm
2D lattice, with open sites: divide = 9.957 nm
well-mixed edge estimate: b = 4.20 nm, divide = 9.140 nm
ALL CHECKS PASSED
```
